# Conductivity mass and Hall anisotropy factor of silicon's six valleys: verification in Python

```python
# Result under test: for six equal ellipsoidal silicon valleys with a scalar
# relaxation time tau, the conductivity mass m_c and weak-field Hall factor are
#   1/m_c = (1/m_l + 2/m_t)/3,
#   r_H = a <<tau^2>>/<<tau>>^2,  a = 3K(K+2)/(2K+1)^2,  K = m_l/m_t.
# m_l, m_t: longitudinal and transverse masses; <<.>>: average with weight
# x^(3/2) exp(-x), x = energy/(k_B T). Electron charge is -e, with e > 0.
# "Mobility tensor" means conductivity/(n e), n being the electron density.
# Valleys on opposite sides of an axis have equal tensors: three axes suffice.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import gamma

e, me, kB, hbar = const.e, const.m_e, const.k, const.hbar

# Inputs: rough typical silicon masses and a rough typical Hall bar
ml, mt = 0.92, 0.19              # electron masses
T = 300.0                        # K
n = 1e22                         # m^-3
tau = 0.2e-12                    # s
thickness, width = 10e-6, 100e-6 # m
current, B_bar = 1e-4, 0.5       # A, T
alpha = 0.5                      # nonparabolicity, 1/eV
splitting = 0.010                # strain splitting of valleys, eV
kT = kB * T
kT_eV = kT / e


def cross_matrix(B):
    """Matrix X with X v = v x B."""
    return np.array([[0, B[2], -B[1]], [-B[2], 0, B[0]], [B[1], -B[0], 0]])


def valley_masses(axis):
    masses = np.full(3, mt)
    masses[axis] = ml
    return masses * me


def drift_mobility(B, weights=(1/3, 1/3, 1/3), tau_l=tau, tau_t=tau):
    """Valley sum of the steady-state drift tensors (energy-independent tau)."""
    total = np.zeros((3, 3))
    for axis in range(3):
        times = np.full(3, tau_t)
        times[axis] = tau_l
        friction = np.diag(valley_masses(axis) / times)
        total += weights[axis] * e * np.linalg.inv(friction + e * cross_matrix(B))
    return total


def orbit_mobility(B, tau_of_x, axes=(0, 1, 2)):
    """Boltzmann equation: velocity now times damped velocity along past orbit."""
    u, wu = np.polynomial.legendre.leggauss(40)
    u, wu = 3.5 * (u + 1), 3.5 * wu                # u^2 = energy/kT
    s, ws = np.polynomial.laguerre.laggauss(24)    # past time / tau
    c, wc = np.polynomial.legendre.leggauss(4)
    phi = 2 * np.pi * np.arange(8) / 8
    cc, pp = np.meshgrid(c, phi, indexing="ij")
    sn = np.sqrt(1 - cc**2)
    dirs = np.stack([sn * np.cos(pp), sn * np.sin(pp), cc], -1).reshape(-1, 3)
    wdir = np.repeat(wc / 2, 8) / 8
    total = np.zeros((3, 3))
    for axis in axes:
        m = valley_masses(axis)
        generator = e * cross_matrix(B) @ np.diag(1 / m)
        for ui, wi in zip(u, wu):
            x = ui**2
            t = tau_of_x(x)
            p = np.sqrt(2 * kT * x) * dirs * np.sqrt(m)
            back = np.array([expm(generator * t * si) for si in s])
            past_p = np.einsum("sij,dj->sdi", back, p)
            damped_v = t * np.einsum("s,sdi->di", ws, past_p) / m
            corr = np.einsum("d,di,dj->ij", wdir, p / m, damped_v)
            total += wi * 2 * x * np.exp(-x) / gamma(1.5) * corr
    return e * total / kT / len(axes)


def hall_vector(mobility, B):
    """Hall factor times the field direction, if the Hall effect is isotropic."""
    r = np.linalg.inv(mobility)
    v = np.array([r[2, 1] - r[1, 2], r[0, 2] - r[2, 0], r[1, 0] - r[0, 1]])
    return -0.5 * v / np.linalg.norm(B)


def anisotropy_factor(K):
    return 3 * K * (K + 2) / (2 * K + 1)**2


K = ml / mt
mc = 3 / (1 / ml + 2 / mt)
a = anisotropy_factor(K)
md = (ml * mt**2)**(1/3)
mu = e * tau / (mc * me)

# Symbolic inversion of the valley matrices, then the weak-field Hall factor
Ks, bs = sp.symbols("K b", positive=True)
S = sp.zeros(3, 3)
for axis in range(3):
    diag = [Ks if i == axis else sp.Integer(1) for i in range(3)]
    S += (sp.diag(*diag)
          + bs * sp.Matrix([[0, 1, 0], [-1, 0, 0], [0, 0, 0]])).inv() / 3
a_sym = sp.cancel(-S[0, 1] / bs).subs(bs, 0) / S[0, 0].subs(bs, 0)**2
assert sp.simplify(a_sym - (1 - (Ks - 1)**2 / (2 * Ks + 1)**2)) == 0
assert sp.limit(sp.simplify(a_sym), Ks, sp.oo) == sp.Rational(3, 4)
assert abs(float(a_sym.subs(Ks, K)) - a) < 1e-12

# Drift tensor against the Boltzmann orbit integral at finite field
Bz = np.array([0, 0, B_bar])
mob_orbit = orbit_mobility(Bz, lambda x: tau)
mob_drift = drift_mobility(Bz)
assert np.allclose(mob_orbit, mob_drift, rtol=0, atol=1e-7 * mu)

# Oblique weak field and tau ~ energy^(-1/2) with the same mean tau
unit = np.array([1.0, 2.0, -0.7])
unit /= np.linalg.norm(unit)
weak = 0.01 * unit
tau0 = tau * gamma(2.5) / gamma(2)
mob_ac = orbit_mobility(weak, lambda x: tau0 / np.sqrt(x))
energy_factor = 3 * np.pi / 8
r_ac = a * energy_factor
sym_part = (mob_ac + mob_ac.T) / 2
assert np.allclose(sym_part, mu * np.eye(3), rtol=0, atol=1e-4 * mu)
hall_ac = hall_vector(mob_ac, weak)
assert np.allclose(hall_ac, r_ac * unit, rtol=0, atol=2e-4)

# For constant tau one valley alone has Hall factor 1; the full sum tends to 1
# in a strong field
one = orbit_mobility(B_bar * unit, lambda x: tau, axes=(0,))
r_one = hall_vector(one, B_bar * unit) @ unit
assert np.allclose(hall_vector(one, B_bar * unit), unit, atol=1e-6)
B_strong = np.array([0, 0, 1000.0])
r_strong = hall_vector(drift_mobility(B_strong), B_strong)[2]
assert abs(r_strong - 1) < 1e-3

# Anisotropic tau: K is replaced by K tau_t/tau_l
B_small = np.array([0, 0, 1e-3])
r_aniso = {}
for ratio in (0.8, 1.25):
    mob = drift_mobility(B_small, tau_l=ratio * tau)
    r_aniso[ratio] = hall_vector(mob, B_small)[2]
    assert abs(r_aniso[ratio] - anisotropy_factor(K / ratio)) < 1e-6


# Nonparabolic band E(1 + alpha E) = p.M^-1.p/2, constant tau
def nonparabolic(q):
    """q = alpha kT; returns mobility ratio and Hall-factor ratio."""
    g = lambda x: x * (1 + q * x)
    density = quad(lambda x: 1.5 * np.sqrt(g(x)) * (1 + 2*q*x) * np.exp(-x),
                   0, 60)[0]
    first = quad(lambda x: g(x)**1.5 / (1 + 2*q*x) * np.exp(-x), 0, 60)[0]
    second = quad(lambda x: g(x)**1.5 / (1 + 2*q*x)**2 * np.exp(-x), 0, 60)[0]
    return first / density, second * density / first**2


q = alpha * kT_eV
np_mu, np_hall = nonparabolic(q)
root = lambda p: np.sqrt(1 + 2 * q * p**2)
boltz = lambda p: p**2 * np.exp(-(root(p) - 1) / (2 * q))
curvature = lambda p: 1 / root(p) - 2 * q * p**2 / (3 * root(p)**3)
mean_curv = (quad(lambda p: boltz(p) * curvature(p), 0, 20)[0]
             / quad(boltz, 0, 20)[0])
assert abs(mean_curv - np_mu) < 1e-6
assert abs(nonparabolic(1e-3)[1] - 1) < 1e-4

# Strain: the two z valleys lie lower than the other four
boltzmann = np.exp(-splitting / kT_eV)
wz = 1 / (1 + 2 * boltzmann)
pop = ((1 - wz) / 2, (1 - wz) / 2, wz)
mob_strain = drift_mobility(B_small, weights=pop)
r_strain = hall_vector(mob_strain, B_small)[2]

# Hall bar and remaining neglected effects
VH = a * current * B_bar / (n * e * thickness)
field = current / (width * thickness) / (n * e * mu)
r_bar = hall_vector(mob_drift, Bz)[2]
magres = np.linalg.inv(mob_drift)[0, 0] * mu - 1
Nc = 12 * (md * me * kT / (2 * np.pi * hbar**2))**1.5
v_ratio = mu * field / np.sqrt(3 * kT / (mc * me))
landau = hbar * e * B_bar / (mt * me) / kT


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("longitudinal mass m_l", ml, "m_e", ".2f")
show("transverse mass m_t", mt, "m_e", ".2f")
show("mass ratio K", K)
show("mean inverse mass 1/m_c", 1 / mc, "1/m_e")
show("conductivity mass m_c", mc, "m_e")
show("density-of-states mass per valley", md, "m_e")
show("mean of 1/(m_x m_y)", (ml + 2*mt) / (3*ml*mt**2), "1/m_e^2")
show("Hall anisotropy factor a", a)
show("one valley alone, Hall factor (orbits), constant tau", r_one)
show("Hall factor at 1000 T, formal limit", r_strong, "", ".5f")
show("temperature", T, "K", ".0f")
show("electron density n", n * 1e-6, "cm^-3", ".2e")
show("relaxation time", tau * 1e12, "ps", ".2f")
show("valley mobility along its axis", e*tau/(ml*me)*1e4, "cm2/Vs", ".0f")
show("valley mobility across its axis", e*tau/(mt*me)*1e4, "cm2/Vs", ".0f")
show("drift mobility", mu * 1e4, "cm2/Vs", ".0f")
show("Hall mobility, constant tau", a * mu * 1e4, "cm2/Vs", ".0f")
show("bar thickness", thickness * 1e6, "um", ".0f")
show("bar width", width * 1e6, "um", ".0f")
show("current", current * 1e3, "mA", ".2f")
show("magnetic field", B_bar, "T", ".2f")
show("Hall voltage magnitude, weak-field a, constant tau", VH * 1e3, "mV", ".3f")
show("density inferred with r_H = 1, constant tau", n / a * 1e-6, "cm^-3", ".3e")
show("factor 3 pi/8 for tau ~ E^(-1/2)", energy_factor)
show("r_H for tau ~ E^(-1/2), formula", r_ac)
show("r_H for tau ~ E^(-1/2), orbits", hall_ac @ unit)
show("weak-field inferred density, tau ~ E^(-1/2)", n / r_ac * 1e-6, "cm^-3", ".3e")
show("a if tau_l/tau_t = 0.80", r_aniso[0.8])
show("a if tau_l/tau_t = 1.25", r_aniso[1.25])
show("Hall factor at bar field, constant tau", r_bar, "", ".5f")
show("magnetoresistance at bar field, constant tau", 100 * magres, "%", ".3f")
show("nonparabolicity alpha", alpha, "1/eV", ".2f")
show("nonparabolic mobility ratio, constant tau", np_mu)
show("nonparabolic conductivity mass", mc / np_mu, "m_e")
show("nonparabolic Hall-factor ratio, constant tau", np_hall)
show("strain splitting", splitting * 1e3, "meV", ".0f")
show("strained: fraction in z valleys", wz)
show("strained mobility along x", mob_strain[0, 0]*1e4, "cm2/Vs", ".0f")
show("strained mobility along z", mob_strain[2, 2]*1e4, "cm2/Vs", ".0f")
show("strained Hall factor, B along z", r_strain)
show("density / effective density of states", n / Nc, "", ".2e")
show("electric field along bar", field * 1e-2, "V/cm", ".2f")
show("drift speed / thermal speed", v_ratio, "", ".2e")
show("largest Landau spacing / kT", landau, "", ".4f")
print("OK")
```

It prints:

```
longitudinal mass m_l: 0.92 m_e
transverse mass m_t: 0.19 m_e
mass ratio K: 4.8421
mean inverse mass 1/m_c: 3.8711 1/m_e
conductivity mass m_c: 0.2583 m_e
density-of-states mass per valley: 0.3214 m_e
mean of 1/(m_x m_y): 13.0475 1/m_e^2
Hall anisotropy factor a: 0.8707
one valley alone, Hall factor (orbits), constant tau: 1.0000
Hall factor at 1000 T, formal limit: 0.99995
temperature: 300 K
electron density n: 1.00e+16 cm^-3
relaxation time: 0.20 ps
valley mobility along its axis: 382 cm2/Vs
valley mobility across its axis: 1851 cm2/Vs
drift mobility: 1362 cm2/Vs
Hall mobility, constant tau: 1186 cm2/Vs
bar thickness: 10 um
bar width: 100 um
current: 0.10 mA
magnetic field: 0.50 T
Hall voltage magnitude, weak-field a, constant tau: 2.717 mV
density inferred with r_H = 1, constant tau: 1.149e+16 cm^-3
factor 3 pi/8 for tau ~ E^(-1/2): 1.1781
r_H for tau ~ E^(-1/2), formula: 1.0257
r_H for tau ~ E^(-1/2), orbits: 1.0257
weak-field inferred density, tau ~ E^(-1/2): 9.749e+15 cm^-3
a if tau_l/tau_t = 0.80: 0.8514
a if tau_l/tau_t = 1.25: 0.8921
Hall factor at bar field, constant tau: 0.87034
magnetoresistance at bar field, constant tau: 0.133 %
nonparabolicity alpha: 0.50 1/eV
nonparabolic mobility ratio, constant tau: 0.9396
nonparabolic conductivity mass: 0.2749 m_e
nonparabolic Hall-factor ratio, constant tau: 1.0014
strain splitting: 10 meV
strained: fraction in z valleys: 0.4240
strained mobility along x: 1428 cm2/Vs
strained mobility along z: 1229 cm2/Vs
strained Hall factor, B along z: 0.9123
density / effective density of states: 3.64e-04
electric field along bar: 4.58 V/cm
drift speed / thermal speed: 2.72e-04
largest Landau spacing / kT: 0.0118
OK
```
